# Strain scattering by misfitting atoms: contact potential or long-range tail

A carbon atom on a silicon site is too small for its place. The neighbours move inwards, and the displacement falls off only as the inverse square of the distance. The strain, one power steeper, still extends over many lattice spacings. Since strain shifts band edges, one might expect every electron to feel a wide scattering potential. Yet if the host is elastically isotropic, an electron in a nondegenerate spherical band feels only the core, while an electron in an off-centre valley, as in silicon, feels the far field as well.

## The far field changes shape, not volume

Take a spherically symmetric misfit in an infinite, linear, isotropic medium with Lamé constants \(\lambda,\mu\) and bulk modulus \(K=\lambda+2\mu/3\). Outside the core no force acts, so the displacement \(\mathbf u\) obeys

\[
(\lambda+2\mu)\nabla(\nabla\cdot\mathbf u)-\mu\,\nabla\times(\nabla\times\mathbf u)=0 .
\]

A radial field \(\mathbf u=u(r)\hat{\mathbf r}\) has no curl. The second term vanishes, and \(\nabla\cdot\mathbf u\) must be a constant, called \(3D\). Integrating \((r^2u)'/r^2=3D\) gives

\[
u(r)=Dr+\frac{C}{r^2}.
\]

In an infinite medium at rest far away, \(D=0\). The radial strain is then \(u'=-2C/r^3\), and each of the two transverse strains is \(u/r=C/r^3\). Their sum, the dilatation, is zero: a volume element is stretched one way and squeezed the other two ways, or the reverse.

The volume displaced through any sphere around the core is \(4\pi r^2u=4\pi C\equiv Q\), independent of its radius. By the divergence theorem, all of the integrated dilatation \(Q\) lies in the core.

A free surface changes this. In a sphere of radius \(L\) with the atom at its centre, the radial stress must vanish at the surface:

\[
\lambda(3D)+2\mu\left(D-\frac{2C}{L^3}\right)
=3KD-\frac{4\mu C}{L^3}=0,
\qquad D=\frac{4\mu C}{3KL^3}.
\]

The total volume change, called the relaxation volume, is

\[
\Delta V=4\pi L^2u(L)=Q+4\pi DL^3
=Q\left(1+\frac{4\mu}{3K}\right)
=Q\,\frac{\lambda+2\mu}{K}.
\]

Hence \(Q=K\Delta V/(\lambda+2\mu)\). For this centred atom the additional dilatation \(3D\) is uniform: it shifts the band edge but does not scatter. Minimizing the elastic energy numerically for a sphere of radius 1.010 nm, with the silicon-like parameters used below, gave the same dilatation, \(-0.002232\), everywhere outside the core, in agreement with \(3D\).

## What the two kinds of band see

To include the core, let it be a ball of radius \(R\) with uniform strain, measured relative to the perfect host. The displacement is then the field of a uniformly charged ball: \(\mathbf u=-\nabla\phi\), with \(\nabla^2\phi=-Q\rho\) and \(\int\rho\,d^3r=1\). With the convention \(g(\mathbf q)=\int g(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}d^3r\), this gives \(\phi(\mathbf q)=Qf(qR)/q^2\), where

\[
f(x)=\frac{3(\sin x-x\cos x)}{x^3}
\]

is the transform of \(\rho\), and \(f\to1\) for \(x\to0\). The strain is \(\varepsilon_{ij}=-\partial_i\partial_j\phi\). Each derivative gives a factor \(iq\), so the two minus signs cancel:

\[
\varepsilon_{ij}(\mathbf q)=Q\,f(qR)\,\frac{q_iq_j}{q^2}.
\]

In a cubic crystal, symmetry allows a nondegenerate band edge at the zone centre to shift, to first order in strain, only with the trace. Its scattering element is \(v=\Xi_dQf(qR)\). For \(qR\ll1\) this is the constant \(\Xi_dQ\), the transform of a contact potential. Degenerate valence bands are not covered by this argument, because they can also couple to shear.

A valley with axis \(\mathbf n\) singles out a direction. Its edge shifts by \(\Xi_d\,\mathrm{tr}\,\varepsilon+\Xi_u\,\mathbf n\cdot\varepsilon\cdot\mathbf n\). With \(c=\hat{\mathbf q}\cdot\mathbf n\) and \(qR\ll1\),

\[
v(\hat{\mathbf q})=Q\left(\Xi_d+\Xi_u c^2\right).
\]

As \(q\to0\) this element stays finite, but its value depends on the direction of approach. A potential of short range cannot do that. In real space the responsible part, outside the core, is

\[
V_{\rm tail}(\mathbf r)=\Xi_u C\,\frac{1-3\cos^2\theta}{r^3},
\]

where \(\theta\) is the angle between \(\mathbf r\) and \(\mathbf n\).

To see where the directional scattering originates, keep the tail only between \(R\) and a cutoff \(r_c\). Write \(1-3\cos^2\theta=-2P_2(\cos\theta)\). The angular integral of \(P_2(\cos\theta)e^{-i\mathbf q\cdot\mathbf r}\) is \(-4\pi j_2(qr)P_2(c)\). Since \(j_2(x)/x=-d[j_1(x)/x]/dx\) and \(f=3j_1(x)/x\), the strain part of the transform is

\[
8\pi C P_2(c)\int_R^{r_c}\frac{j_2(qr)}{r}\,dr
=Q\left(c^2-\tfrac13\right)\left[f(qR)-f(qr_c)\right].
\]

For \(r_c\to\infty\) the last term vanishes. Adding the core contribution \(Qf(qR)/3\) recovers \(Qc^2f(qR)\). If instead \(qr_c\ll1\), the bracket nearly vanishes and the directional part is lost. At the typical transfer \(q=0.660\ \mathrm{nm}^{-1}\) of the example below, a cutoff at 1 nm keeps about 4% of the tail amplitude. A cutoff at 10 nm gives 106%, a slight overshoot because \(f\) oscillates about zero.

"Long-ranged" therefore does not mean strong forward scattering of the Coulomb kind. The angular average of the \(1/r^3\) tail is zero, which removes the logarithmic divergence that its radial integral would otherwise have. In the Born approximation the cross-section is finite and, for \(qR\ll1\), independent of energy.

## From matrix element to mobility

Let \(n_i\) atoms per volume scatter independently. Take a parabolic valley of isotropic mass \(m\), with density of states \(N(E)\) per spin. For a distribution displaced along \(\alpha\), the momentum-loss rate in the Born approximation is

\[
\frac1{\tau_\alpha}=\frac{2\pi}{\hbar}N(E)S_\alpha,\qquad
S_\alpha=n_i\frac{\left\langle v^2(\hat k_\alpha-\hat k'_\alpha)^2\right\rangle}
{2\langle\hat k_\alpha^2\rangle}.
\]

The squared difference comes from symmetrizing the loss between the initial and final states. Write \(\hat{\mathbf k}-\hat{\mathbf k}'=s\hat{\mathbf q}\). Rotating the pair changes \(\hat{\mathbf q}\) but not \(s\), so the two average independently. With \(\langle s^2\rangle=2\) and \(\langle\hat k_\alpha^2\rangle=1/3\),

\[
S_\alpha=3n_i\langle v^2\hat q_\alpha^2\rangle .
\]

Along the valley axis \(\hat q_\alpha^2=c^2\); across it the azimuthal average is \((1-c^2)/2\). The averages of \(c^2,c^4,c^6\) over the sphere are \(1/3,1/5,1/7\). Therefore

\[
S_\parallel=3n_iQ^2\left(\frac{\Xi_d^2}{3}+\frac{2\Xi_d\Xi_u}{5}+\frac{\Xi_u^2}{7}\right)
=n_iQ^2\left(\Xi_d^2+\tfrac65\Xi_d\Xi_u+\tfrac37\Xi_u^2\right),
\]

\[
S_\perp=\tfrac32n_iQ^2\left(\tfrac23\Xi_d^2+\tfrac4{15}\Xi_d\Xi_u+\tfrac2{35}\Xi_u^2\right)
=n_iQ^2\left(\Xi_d^2+\tfrac25\Xi_d\Xi_u+\tfrac3{35}\Xi_u^2\right).
\]

For \(\Xi_u=0\) both reduce to the isotropic contact result. For \(\Xi_d=0\) momentum along the axis relaxes five times faster than momentum across it, because transfers along the axis have the largest matrix element.

Since \(N\propto\sqrt E\), \(\tau\propto E^{-1/2}\). The nondegenerate mobility average, weighted by \(E^{3/2}e^{-E/k_BT}\), gives

\[
\langle\tau\rangle=\tau(k_BT)\frac{\Gamma(2)}{\Gamma(5/2)}
=\frac4{3\sqrt\pi}\,\tau(k_BT)=0.752\,\tau(k_BT).
\]

At fixed carbon content the strain-limited mobility thus varies as \(T^{-1/2}\), the same law as for a contact scatterer. The tail shows in the directions, not in the temperature law.

## How large: silicon with one per cent carbon

The inputs are rough: \(\Delta V=-0.020\ \mathrm{nm}^3\), one atomic volume; \(\Xi_d=1\) eV and \(\Xi_u=9\) eV; and \(T=300\) K. Isotropic averaging of the elastic constants gives \(K=98.0\) GPa and \(\lambda+2\mu=189.2\) GPa, so

\[
Q=\frac{98.0}{189.2}(-0.020)=-0.01036\ \mathrm{nm}^3.
\]

The matrix element is \(-0.010\ \mathrm{eV\,nm^3}\) for transfer across the valley axis and \(-0.104\ \mathrm{eV\,nm^3}\) along it. A spherical band with the same \(\Xi_d\) would have the smaller value in every direction.

One per cent carbon means \(n_i=0.5\ \mathrm{nm}^{-3}\), or \(5\times10^{20}\ \mathrm{cm}^{-3}\). The brackets in \(S_\parallel\) and \(S_\perp\) are

\[
1+10.8+34.7=46.5\ \mathrm{eV}^2,\qquad
1+3.6+6.9=11.5\ \mathrm{eV}^2 .
\]

Multiplication by \(n_iQ^2\) gives \(S_\parallel=2.50\times10^{-3}\) and \(S_\perp=6.19\times10^{-4}\ \mathrm{eV^2\,nm^3}\), a ratio of 4.0. With \(N(k_BT)=0.0998\ \mathrm{eV^{-1}nm^{-3}}\), the rates are \(2.4\times10^{12}\) and \(5.9\times10^{11}\ \mathrm{s}^{-1}\).

For the isotropic density-of-states mass \(0.321\,m_e\), \(\mu_\alpha=e\langle\tau_\alpha\rangle/m\) gives about 1700 cm²/Vs along the axis and 7000 cm²/Vs across it. Equally filled valleys along the three cubic axes average to

\[
\frac{1700+2(7000)}3\simeq5200\ \mathrm{cm^2/Vs}.
\]

Solving the Boltzmann equation for the full angular distribution raises this by about 2%. The real valley mass matters more: with masses \(0.19\) and \(0.92\,m_e\) the mobility falls to about 3200 cm²/Vs. The constant-energy surface is elongated along the valley axis, so transfers lean towards the direction of the largest matrix element. In this case that outweighs the benefit of the light transverse mass.

Cubic elasticity lowers the value further, to about 2700 cm²/Vs. It also breaks the rule of zero dilatation. The transformed dilatation is \(1.14Q\) for \(\mathbf q\) along a cube edge and \(0.92Q\) along a body diagonal. Because it depends on direction as \(q\to0\), even a spherical band acquires a weak \(1/r^3\) tail in such a host. A defect that pushes unequally along different axes does the same in an isotropic medium.

Acoustic phonons provide a scale. By equipartition, longitudinal thermal strain enters the rate with the same angular factor, and with \(k_BT/(\lambda+2\mu)\) in place of \(n_iQ^2\). Here the carbon strength is 2.45 times the longitudinal-phonon strength. In the isotropic-mass model, longitudinal and transverse acoustic phonons alone give about 4400 cm²/Vs; adding carbon lowers this to about 2400 cm²/Vs. Intervalley phonons are omitted from both values.

## What limits the prediction, and how to use it

The core is one weak point. Its linear dilatation is \(-0.52\), or about \(-17\%\) along each direction, too large for linear elasticity to be trusted. The atom also has a chemical potential of its own. An assumed 1 eV acting over one atomic volume has strength \(0.020\ \mathrm{eV\,nm^3}\), against \(-0.041\) for the contact part of the valley's strain potential. In the isotropic-mass model and the Born approximation, a repulsive core of this size partly cancels the strain term and raises the mobility to about 13,000 cm²/Vs; an attractive one lowers it to about 2400. If the same core strength instead acts only by opening five intervalley channels, the result is about 2200 cm²/Vs. The dilatation potential matters as much: without a chemical core, \(\Xi_d=-1\) eV would give nearly 14,000 cm²/Vs and \(\Xi_d=3\) eV about 2400. Published values of \(\Xi_d\) for silicon spread more widely and include strongly negative ones, and the dependence is not monotonic: \(-3\) eV gives about 13,000 and \(-6\) eV about 7100. The Born mobility also scales as \(1/\Delta V^2\). Linear interpolation of the lattice constant between Si and SiC gives a relaxation volume of \(-1.18\) atomic volumes, which would lower 5200 to about 3700 cm²/Vs; \(-1.34\) atomic volumes would give about 2900.

The Born approximation is also strained. Replacing the contact part by a square well of core size increases the scattering length from 0.028 to 0.035 nm in magnitude, and hence that part of the cross-section by more than half. The tail adds to the correction: including the low-energy second-order term of the full strain potential lowers the isotropic-mass mobility from about 5300 to about 3300 cm²/Vs, and summing all orders in the low-energy limit gives just under 3000. The same sum changes the sensitivities quoted above: the repulsive core then gives about 10,000 cm²/Vs and the attractive one about 1100, while \(\Xi_d=-1\) and \(3\) eV without a chemical core give about 11,000 and 1000.

These numbers describe the strain contribution in a relaxed, weakly doped crystal, not a measured mobility of silicon–carbon alloys. One per cent of substitutional carbon is far above the equilibrium solubility in silicon and is reached only in metastable form, typically in thin layers. Layers grown on silicon are under tension, which makes the valleys unequal in energy and spoils the equal average over them. For fully separated valleys, the directional mobilities of about 1700 and 7000 cm²/Vs show how far that could move the average in the isotropic-mass model. With the real masses and isotropic elasticity, the two values are about 380 and 4600 cm²/Vs. The assumed \(10^{15}\ \mathrm{cm}^{-3}\) of carriers and donors is far below the doping of transistor contacts. At that low density screening of the strain potential is negligible, and donors alone would allow about \(4\times10^5\) cm²/Vs; neither statement should be carried over to heavy doping.

For dilute, independent atoms and weak scattering in an elastically isotropic host, a practical form within one valley is

\[
v(\hat{\mathbf q})=A+Q\Xi_u c^2 .
\]

The constant \(A\) collects \(Q\Xi_d\) and the unknown short-range core potential, and should be fitted or computed atomistically. The second term follows from the relaxation volume, the elastic constants and the shear deformation potential. In cubic silicon the form is only approximate: the best-fitting coefficient of \(c^2\) is about a fifth larger, and some further dependence on direction remains. A simulation that cuts off the strain field must keep it well beyond \(1/q\), or it will lose this term. The loss shows mainly in the directional ratio: in the isotropic-mass example, a cutoff at 1 nm changes the valley-averaged Born mobility by only about 5%. When \(A\) dominates, the scattering becomes isotropic; when the shear term dominates, the directional ratio approaches five for an isotropic mass. Between these limits, if \(A\) and \(Q\Xi_u\) have opposite signs, the ratio can exceed five or fall below one. The main values are in the numerical output below.

## Computed values

```
Input: T 300 K, kT 25.85 meV
Input: c11, c12, c44 = 166, 64, 80 GPa
Isotropic average: lambda 52.4, mu 68.4, K 98.0 GPa
Input: atomic volume 0.020, relaxation volume -0.020 nm^3
Input: carbon fraction 0.01, density 5.0e+20 cm^-3
Input: Xd 1.0, Xu 9.0 eV; masses 0.19, 0.92 m_e
Isotropic (density-of-states) valley mass 0.321 m_e
Core radius R 0.168 nm; Q -0.01036 nm^3; C -0.000824 nm^3
Ratio dV/Q 1.931
Free sphere radius 1.010 nm: core dilatation -0.5202
  outside, elements: -0.002232 to -0.002232
  outside, image formula: -0.002232
Spherical-band matrix element Q*Xd -0.01036 eV nm^3
Valley element, q across axis -0.01036 eV nm^3
Valley element, q along axis -0.10359 eV nm^3
Thermal k 0.467, rms transfer q 0.660 nm^-1
Tail amplitude kept if cut at 1 nm: 0.042 of whole
Tail amplitude kept if cut at 10 nm: 1.062 of whole
Mean Born cross-section 0.01410 nm^2
S par 2.496e-03, S perp 6.194e-04 eV^2 nm^3
S par/perp: example 4.03, pure shear 5.00
Rates at E=kT: par 2.38e+12, perp 5.90e+11 s^-1
Density of states at kT 0.0998 /(eV nm^3), per spin and valley
Thermal factor 0.7523
Baseline mobility: par 1731, perp 6975 cm^2/Vs
Baseline mobility, valley average 5227 cm^2/Vs
Full angular solution, isotropic mass 5342 cm^2/Vs
  with anisotropic mass 3196 cm^2/Vs
  with anisotropic mass and cubic elasticity 2696 cm^2/Vs
  angular mesh 14 to 20: relative shift 2.9e-05
Cubic dilatation/Q: q along 100 1.140, along 111 0.924
Carbon strain/LA phonon strength 2.45
Acoustic phonons alone 4363, with carbon 2378 cm^2/Vs
Assumed core 1.0 eV, strength 0.020 eV nm^3
  strain contact part -0.0414 eV nm^3
  mobility, core +U 13090, -U 2416 cm^2/Vs
  mobility, five intervalley channels added 2191 cm^2/Vs
Scattering length: Born -0.0278, square well -0.0347 nm
Infinite-medium core dilatation -0.518
Form factor squared at q=2k: 0.9951
Carriers and donors 1e+15 cm^-3; n/Nc 3.6e-05
Screening (q_s/q)^2 1.4e-04
Donor-limited mobility 4.20e+05 cm^2/Vs
```
